\section*{Kinetic equivalence of the molecular and atomic routes in D$_2$ + I$_2$}

\subsection*{Result}

In the dark, with I$_2 \rightleftharpoons$ 2I equilibrated, the atomic route D$_2$ + 2I $\to$ 2DI has the rate law
\begin{equation}
\frac{d[\mathrm{DI}]}{dt} = 2kK[\mathrm{D_2}][\mathrm{I_2}], \label{eq:dark}
\end{equation}
which is also the law of the molecular route D$_2$ + I$_2 \to$ 2DI with rate constant $k_m = kK$. The order in the reactants therefore does not tell the two routes apart.

With light, and with the chain I + D$_2 \to$ DI + D, D + I$_2 \to$ DI + I included, the rate is
\begin{equation}
\frac{d[\mathrm{DI}]}{dt} = 2[\mathrm{D_2}]\left(k_m[\mathrm{I_2}] + k[\mathrm{I}]^2 + k'[\mathrm{I}]\right), \label{eq:rate}
\end{equation}
\begin{equation}
[\mathrm{I}]^2 = K[\mathrm{I_2}] + \frac{\varphi I_a}{k_r[\mathrm{M}]}. \label{eq:atoms}
\end{equation}
Light thus acts on the atomic route and on the chain, but not on the molecular route. In the dark the chain contributes $2k'K^{1/2}[\mathrm{D_2}][\mathrm{I_2}]^{1/2}$. Its ratio to the rate \eqref{eq:dark} is
\begin{equation}
c = \frac{k'}{k\,(K[\mathrm{I_2}])^{1/2}}, \label{eq:c}
\end{equation}
and at fixed $[\mathrm{I_2}]$ this ratio grows with temperature if $E' > E + \Delta U/2$.

\subsection*{Conventions and premises}

Each rate constant counts reaction events: $k_m$ for D$_2$ + I$_2$, $k$ for D$_2$ + 2I, $k'$ for I + D$_2$, $k''$ for D + I$_2$, and $k_r$ for 2I + M $\to$ I$_2$ + M. $K = [\mathrm{I}]^2/[\mathrm{I_2}]$ is the equilibrium constant in concentrations, $I_a$ the amount of photons absorbed per volume and time, and $\varphi$ the number of I$_2$ molecules dissociated per absorbed photon. $E$ and $E'$ are the Arrhenius energies of $k$ and $k'$, and $\Delta U$ is the dissociation energy in the van 't Hoff equation for $K$. All three are taken as independent of temperature.

The rates are initial rates, so reactions of DI are absent. The gas is uniform, all I atoms form one thermal population, and atoms recombine in the gas alone. D atoms are in a steady state and react with I$_2$ alone. All species are equally effective as M, and $k[\mathrm{D_2}] \ll k_r[\mathrm{M}]$.

\subsection*{Proof}

The steady state of D requires $k'[\mathrm{D_2}][\mathrm{I}] = k''[\mathrm{D}][\mathrm{I_2}]$. Each I + D$_2$ event is then matched by one D + I$_2$ event. The pair forms two DI and returns the I atom, which gives the last term of \eqref{eq:rate}. The other two terms follow from two DI per event.

Detailed balance sets the rate constant of I$_2$ + M $\to$ 2I + M to $k_rK$. The chain cancels from the balance of I atoms, which becomes
\begin{equation}
2k_rK[\mathrm{M}][\mathrm{I_2}] + 2\varphi I_a = 2k_r[\mathrm{M}][\mathrm{I}]^2 + 2k[\mathrm{D_2}][\mathrm{I}]^2 .
\end{equation}
Solving for the atoms gives
\begin{equation}
[\mathrm{I}]^2 = \frac{K[\mathrm{I_2}] + \varphi I_a/(k_r[\mathrm{M}])}{1+\beta}, \qquad \beta = \frac{k[\mathrm{D_2}]}{k_r[\mathrm{M}]}. \label{eq:full}
\end{equation}
For $\beta \ll 1$ this is \eqref{eq:atoms}. Setting $I_a = 0$ gives $[\mathrm{I}]^2 = K[\mathrm{I_2}]$, hence \eqref{eq:dark} and \eqref{eq:c}. If instead the light term dominates \eqref{eq:atoms}, the atomic route gives $2k[\mathrm{D_2}]\varphi I_a/(k_r[\mathrm{M}])$.

The Arrhenius and van 't Hoff equations applied to \eqref{eq:c} give
\begin{equation}
\left(\frac{\partial \ln c}{\partial T}\right)_{[\mathrm{I_2}]} = \frac{E' - E - \Delta U/2}{RT^2}, \label{eq:slope}
\end{equation}
which is positive under the stated condition.

\subsection*{Question of response}

A vessel of fixed volume at 700 K holds 5 mol\,m$^{-3}$ D$_2$, 1 mol\,m$^{-3}$ I$_2$ and 4 mol\,m$^{-3}$ N$_2$, which acts as M and does not react. How does the initial rate of DI formation respond to each of these changes?
\begin{itemize}
\item[(a)] In the dark, $[\mathrm{I_2}]$ is doubled.
\item[(b)] Light is switched on, with $I_a =$ 0.6 mol\,m$^{-3}$\,s$^{-1}$.
\item[(c)] Under this light, N$_2$ is added until $[\mathrm{M}]$ has doubled, at unchanged $I_a$.
\item[(d)] In the dark, the temperature is raised to 800 K at unchanged concentrations of D$_2$ and I$_2$.
\end{itemize}
Two cases are compared. In the molecular case $k_m = kK$ at each temperature and the atomic route is absent. In the atomic case $k_m = 0$. The chain runs in both.

\subsection*{Prediction by reasoning}

(a) The rate rises equally in both cases. The term of first order doubles and the chain term grows by $\sqrt2$, so the total grows by a factor between $\sqrt2$ and 2.

(b) The rate rises in both cases, but by different amounts. If light multiplies $[\mathrm{I}]^2$ by $1+s$, the atomic route grows by $1+s$ and the chain by $\sqrt{1+s}$. The atomic case gains a factor between these two values. In the molecular case the main term stays fixed, and the factor lies between 1 and $\sqrt{1+s}$.

(c) The rate falls. Added M speeds up recombination of the atoms made by light, so the light term in $[\mathrm{I}]^2$ halves. The thermal term stays, because M speeds up dissociation and recombination alike. The atomic case therefore keeps more than half of its rate, and the molecular case more than $1/\sqrt2$. In the dark the same addition would change nothing.

(d) The rate rises equally in both cases, since $k_m$ and $kK$ share the activation energy $E + \Delta U$. The chain has $E' + \Delta U/2$. If this is the larger energy, the share of the chain rises too.

\subsection*{Prediction by calculation}

The kinetic parameters are assumed values of a model. At 700 K they are $K =$ 2 × 10⁻⁵ mol\,m$^{-3}$, $k =$ 1.5 m$^6$\,mol$^{-2}$\,s$^{-1}$, $k_r =$ 1000 m$^6$\,mol$^{-2}$\,s$^{-1}$, $k' =$ 0.001 m$^3$\,mol$^{-1}$\,s$^{-1}$ and $\varphi =$ 1. The assumed energies are $\Delta U =$ 150, $E =$ 20 and $E' =$ 140 kJ\,mol$^{-1}$. They give $\beta =$ 7.50 × 10⁻⁴, in line with the premise, and $c =$ 0.149. The initial dark rate is 3.45 × 10⁻⁴ mol\,m$^{-3}$\,s$^{-1}$ in both cases.

Let $y$ and $x$ be $[\mathrm{I_2}]$ and $[\mathrm{I}]$ divided by their values in the initial dark state. At 700 K the rate, divided by the initial dark rate, is
\begin{equation}
F_{\mathrm{mol}} = \frac{y + cx}{1+c}, \qquad F_{\mathrm{at}} = \frac{x^2 + cx}{1+c}. \label{eq:F}
\end{equation}
Change (a) has $y = 2$ and $x = \sqrt2$. Change (b) has $y = 1$ and $x^2 = 1+s$ with
\begin{equation}
s = \frac{\varphi I_a}{k_r[\mathrm{M}]K[\mathrm{I_2}]},
\end{equation}
which is 3.00. Change (c) takes $x^2$ from $1+s$ to $1+s/2$, and its effect is the quotient of the two values of $F$. For (d), with $u = (1/T_0 - 1/T_1)/R$, where $T_0$ and $T_1$ are the initial and final temperatures,
\begin{equation}
F = \frac{e^{(E+\Delta U)u} + c\,e^{(E'+\Delta U/2)u}}{1+c}.
\end{equation}

The factors by which the rate changes are:

\begin{center}
\begin{tabular}{lcc}
\hline
Change & Molecular case & Atomic case \\
\hline
(a) $[\mathrm{I_2}]$ doubled, dark & 1.92 & 1.92 \\
(b) light switched on & 1.13 & 3.74 \\
(c) $[\mathrm{M}]$ doubled, in light & 0.952 & 0.636 \\
(d) temperature raised, dark & 46.7 & 46.7 \\
\hline
\end{tabular}
\end{center}

Changes (a) and (d) leave the two cases indistinguishable, while (b) and (c) separate them.

In (d) the ratio $c$ rises from 0.149 to 0.392, so the chain is still the smaller part at 800 K. Integrating \eqref{eq:slope} up to $c = 1$ gives the temperature $T_x$ above which the chain is the larger part:
\begin{equation}
\frac{1}{T_x} = \frac{1}{T_0} - \frac{R\ln(1/c)}{E' - E - \Delta U/2},
\end{equation}
where $c$ is the value at $T_0$. For the model at the stated $[\mathrm{I_2}]$, $T_x$ is 929 K.